# Ruderman-Kittel coupling of two nuclei in a free-electron gas: verification in Python

```python
# Result under test: two nuclei in a free-electron gas are coupled by
#   H = J(R) I1.I2,  J = C1*C2 * m*kF^4/(2 pi^3 hbar^2) * F(x),
#   F(x) = (x cos x - sin x)/x^4,  x = 2 kF R.
# C_i I_i.s(R_i): contact energy of nucleus i; s(r): electron spin density;
# I, s: dimensionless spins; kF: Fermi wavenumber; m: electron mass;
# C = (2 mu0/3) g muB hbar gamma xi, with xi the contact enhancement;
# N1: density of states per spin and volume; K: Knight shift.
# J > 0 favours antiparallel nuclear spins. SI units unless stated.
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import sici, expit

pi = np.pi


def range_function(x):
    return (x * np.cos(x) - np.sin(x)) / x**4


# ---- Contact factor: surface integral of n x A for a point dipole ----
contact_factor = quad(lambda u: 2 * pi * (1 - u * u), -1, 1)[0] / (4 * pi)
assert abs(contact_factor - 2 / 3) < 1e-12

# ---- Full diagonalization: electrons on a ring plus two nuclear spins ----
SITES, ELECTRONS = 5, 6
states = [sum(1 << p for p in occ)
          for occ in combinations(range(2 * SITES), ELECTRONS)]
position = {state: i for i, state in enumerate(states)}


def one_body(matrix):
    """Many-electron matrix of sum_pq matrix[p,q] c_p^dagger c_q."""
    result = np.zeros((len(states), len(states)))
    entries = [(int(p), int(q)) for p, q in zip(*np.nonzero(matrix))]
    for column, state in enumerate(states):
        for p, q in entries:
            if not (state >> q) & 1:
                continue
            removed = state ^ (1 << q)
            if (removed >> p) & 1:
                continue
            swaps = bin(state & ((1 << q) - 1)).count("1")
            swaps += bin(removed & ((1 << p) - 1)).count("1")
            row = position[removed | (1 << p)]
            result[row, column] += (-1) ** swaps * matrix[p, q]
    return result


modes = np.arange(-2, 3)
ring_k = 2 * pi * modes / SITES
ring_energy = ring_k**2 / 2
separation = np.subtract.outer(np.arange(SITES), np.arange(SITES))
hopping = sum(e * np.cos(k * separation)
              for e, k in zip(ring_energy, ring_k)) / SITES
electron_part = np.kron(one_body(np.kron(np.eye(2), hopping)), np.eye(4))
spin_z = np.diag([0.5, -0.5])
spin_plus = np.array([[0.0, 1.0], [0.0, 0.0]])


def contact_operator(site, nucleus):
    """I.s at one site, acting on electrons and both nuclei."""
    local = np.zeros((SITES, SITES))
    local[site, site] = 1.0

    def nuclear(op):
        if nucleus == 0:
            return np.kron(op, np.eye(2))
        return np.kron(np.eye(2), op)

    s_z = one_body(np.kron(spin_z, local))
    s_plus = one_body(np.kron(spin_plus, local))
    flip = np.kron(s_plus, nuclear(spin_plus.T))
    return np.kron(s_z, nuclear(spin_z)) + 0.5 * (flip + flip.T)


c_first, c_second = 0.01, 0.015
ring_results = []
for distance in (1, 2):
    coupling = (c_first * contact_operator(0, 0)
                + c_second * contact_operator(distance, 1))
    splittings = []
    for sign in (1, -1):  # averaging removes odd orders in the coupling
        level = np.linalg.eigvalsh(electron_part + sign * coupling)[:4]
        assert min(level[2] - level[0], level[3] - level[1]) < 1e-11
        splittings.append(4 * level[1] - level.sum())  # triplet - singlet
    j_full = np.mean(splittings)
    j_sum = 0.0
    for i in range(SITES):
        for j in range(SITES):
            if abs(modes[i]) <= 1 < abs(modes[j]):
                j_sum += (np.cos((ring_k[i] - ring_k[j]) * distance)
                          / (ring_energy[i] - ring_energy[j]))
    j_sum *= c_first * c_second / SITES**2
    assert abs(j_full / j_sum - 1) < 1e-3
    ring_results.append((distance, j_full, j_sum))

# ---- Angular average and principal value ----
k_test, r_test, split = 0.7, 2.3, 3.0
average = quad(lambda u: np.cos(k_test * r_test * u) / 2, -1, 1)[0]
assert abs(average - np.sin(k_test * r_test) / (k_test * r_test)) < 1e-12
near = -quad(lambda q: q * np.sin(q * r_test) / (q + k_test),
             0, split, weight="cauchy", wvar=k_test)[0]
far = quad(lambda q: q / (k_test**2 - q * q), split, np.inf,
           weight="sin", wvar=r_test)[0]
pv_numeric = near + far
pv_formula = -pi / 2 * np.cos(k_test * r_test)
assert abs(pv_numeric - pv_formula) < 1e-6


# ---- Pauli-restricted double integral, units hbar = m = kF = 1 ----
def empty_state_integral(k, r):
    """Integral over q > 1 of q sin(q r)/(k^2 - q^2), for k < 1."""
    si_a, ci_a = sici((1 - k) * r)
    si_b, ci_b = sici((1 + k) * r)
    return -0.5 * (np.sin(k * r) * (ci_b - ci_a)
                   + np.cos(k * r) * (pi - si_a - si_b))


direct = quad(lambda q: q / (0.25 - q * q), 1, np.inf,
              weight="sin", wvar=r_test)[0]
assert abs(direct - empty_state_integral(0.5, r_test)) < 1e-6


def pauli_restricted(r):
    outer = quad(lambda k: k * np.sin(k * r) * empty_state_integral(k, r),
                 0, 1, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return 2 * outer / (4 * pi**4 * r**2)


pauli_error = 0.0
for r in (0.5, 1.2, 3.6, 7.2):
    closed = range_function(2 * r) / (2 * pi**3)
    pauli_error = max(pauli_error, abs(pauli_restricted(r) / closed - 1))
assert pauli_error < 1e-6

# ---- Limits, first zero and shell integral of the range function ----
assert abs(range_function(0.01) * (-3 * 0.01) - 1) < 1e-4
assert abs(range_function(200 * pi) * (200 * pi)**3 - 1) < 1e-6
first_zero = brentq(lambda x: x * np.cos(x) - np.sin(x), 4, 5)
shell_integral = (
    quad(lambda x: x * x * range_function(x), 0, 1)[0]
    + quad(lambda x: 1 / x, 1, np.inf, weight="cos", wvar=1)[0]
    - quad(lambda x: 1 / x**2, 1, np.inf, weight="sin", wvar=1)[0])
assert abs(shell_integral + 1) < 1e-6

# ---- Worked example: round model parameters ----
hbar, h, mass, mu0 = const.hbar, const.h, const.m_e, const.mu_0
g_factor = abs(const.physical_constants["electron g factor"][0])
mu_b = const.physical_constants["Bohr magneton"][0]
angstrom = 1e-10
k_fermi = 1.2 / angstrom
gamma_bar = 10e6          # gamma/(2 pi), Hz/T
enhancement = 1000.0
radius = 3 * angstrom
temperature = 300.0

density = k_fermi**3 / (3 * pi**2)
e_fermi = (hbar * k_fermi)**2 / (2 * mass)
dos_spin = mass * k_fermi / (2 * pi**2 * hbar**2)
contact = 2 * mu0 / 3 * g_factor * mu_b * h * gamma_bar * enhancement
prefactor = contact**2 * mass * k_fermi**4 / (2 * pi**3 * hbar**2)


def coupling_hz(r):
    return prefactor * range_function(2 * k_fermi * r) / h


def static_response(y):
    """Response at q = 2 kF y divided by its value at q = 0."""
    if y == 0:
        return 1.0
    if y == 1:
        return 0.5
    log_term = (np.log1p(2 / (y - 1)) if y > 1
                else np.log((1 + y) / (1 - y)))
    return 0.5 + (1 - y * y) / (4 * y) * log_term


def coupling_from_response(r):
    """J/h by Fourier transform, density of states from n and EF."""
    x = 2 * k_fermi * r
    total = 0.0
    for low, high in ((0, 1), (1, 3)):
        total += quad(lambda y: y * np.sin(x * y) * static_response(y),
                      low, high, epsabs=1e-11, limit=300)[0]
    total += quad(lambda y: y * static_response(y), 3, np.inf,
                  weight="sin", wvar=x, epsabs=1e-9)[0]
    states_per_spin = 0.75 * density / e_fermi
    transform = (2 * k_fermi)**2 * total / (2 * pi**2 * r)
    return -contact**2 / 2 * states_per_spin * transform / h


table = []
for r_angstrom in range(1, 7):
    r = r_angstrom * angstrom
    closed, fourier = coupling_hz(r), coupling_from_response(r)
    assert abs(fourier / closed - 1) < 1e-5
    table.append((r_angstrom, 2 * k_fermi * r, closed, fourier))

# ---- Knight shift: fill the two spin bands in a small field ----
chi_pauli = mu0 * (g_factor * mu_b)**2 * dos_spin / 2
knight = 2 / 3 * enhancement * chi_pauli
field = 10.0
zeeman = g_factor * mu_b * field / 2


def band_filling(energy):
    return (2 * mass * energy)**1.5 / (6 * pi**2 * hbar**3)


spin_density = 0.5 * (band_filling(e_fermi - zeeman)
                      - band_filling(e_fermi + zeeman))
knight_filled = -contact * spin_density / (h * gamma_bar * field)
assert abs(knight_filled / knight - 1) < 1e-6

# ---- Volume integral of J against the uniform response ----
volume_integral = prefactor * 4 * pi * shell_integral / (2 * k_fermi)**3
uniform = -contact**2 * (0.75 * density / e_fermi) / 2
assert abs(volume_integral / uniform - 1) < 1e-6


# ---- Temperature: Fermi function in place of the sharp step ----
def thermal_ratio(r):
    k = np.linspace(0, 1.25 * k_fermi, 200001)
    energy = (hbar * k)**2 / (2 * mass)
    filling = expit((e_fermi - energy) / (const.k * temperature))
    x = 2 * k_fermi * r
    sharp = (np.sin(x) - x * np.cos(x)) / (4 * r * r)
    return simpson(filling * k * np.sin(2 * k * r), x=k) / sharp


far_radius = 30 * angstrom
z = 2 * pi * mass * const.k * temperature * far_radius / (hbar**2 * k_fermi)
thermal_near, thermal_far = thermal_ratio(radius), thermal_ratio(far_radius)
assert abs(thermal_far - z / np.sinh(z)) < 5e-3

dipolar = mu0 * (h * gamma_bar)**2 / (4 * pi * radius**3 * h)
x_example = 2 * k_fermi * radius
j_example = coupling_hz(radius)

print("RING TEST (dimensionless energies)")
print(f"C1 = {c_first}, C2 = {c_second}, sites = {SITES}, "
      f"electrons = {ELECTRONS}")
for distance, full, summed in ring_results:
    print(f"distance {distance}: J diagonalized = {full:.5e}, "
          f"J second-order sum = {summed:.5e}")
print("INTEGRAL TESTS (dimensionless)")
print(f"principal value at k = {k_test}, R = {r_test}: "
      f"numeric {pv_numeric:.7f}, formula {pv_formula:.7f}")
print(f"largest relative error, Pauli-restricted integral = "
      f"{pauli_error:.1e}")
print(f"integral of x^2 F(x) over x > 0 = {shell_integral:.7f}")
print(f"first zero of F: x = {first_zero:.5f}")
print("MODEL METAL")
print(f"kF = {k_fermi * angstrom:.2f} 1/angstrom")
print(f"gamma/(2 pi) = {gamma_bar / 1e6:.1f} MHz/T")
print(f"contact enhancement xi = {enhancement:.0f}")
print(f"electron density n = {density:.4e} 1/m^3")
print(f"Fermi energy = {e_fermi / const.e:.4f} eV")
print(f"N1 = {dos_spin:.4e} 1/(J m^3)")
print(f"Pauli susceptibility (SI volume) = {chi_pauli:.4e}")
print(f"Knight shift K = {100 * knight:.4f} percent")
print(f"K from band filling at {field:.0f} T = "
      f"{100 * knight_filled:.4f} percent")
print(f"contact constant C = {contact:.4e} J m^3")
print(f"prefactor of F, divided by h = {prefactor / h:.4e} Hz")
print("COUPLING AT THE CHOSEN DISTANCE")
print(f"R = {radius / angstrom:.1f} angstrom, x = {x_example:.3f}")
print(f"x cos x = {x_example * np.cos(x_example):.5f}, "
      f"sin x = {np.sin(x_example):.5f}")
print(f"F(x) = {range_function(x_example):.5e}")
print(f"J/h = {j_example:.2f} Hz")
print(f"J = {j_example * h:.4e} J")
print(f"direct dipolar constant / h = {dipolar:.2f} Hz")
print(f"ratio J / dipolar constant = {j_example / dipolar:.3f}")
print(f"first sign change at R = "
      f"{first_zero / (2 * k_fermi) / angstrom:.4f} angstrom")
print("DISTANCE TABLE: R (angstrom), x, J/h closed (Hz), J/h Fourier (Hz)")
for r_angstrom, x, closed, fourier in table:
    print(f"{r_angstrom:d}  {x:6.2f}  {closed:12.3f}  {fourier:12.3f}")
print(f"TEMPERATURE {temperature:.0f} K: J(T)/J(0)")
print(f"R = {radius / angstrom:.0f} angstrom: {thermal_near:.5f}")
print(f"R = {far_radius / angstrom:.0f} angstrom: {thermal_far:.5f}, "
      f"z = {z:.4f}, z/sinh z = {z / np.sinh(z):.5f}")
print("OK")
```

It prints:

```
RING TEST (dimensionless energies)
C1 = 0.01, C2 = 0.015, sites = 5, electrons = 6
distance 1: J diagonalized = 5.60711e-06, J second-order sum = 5.60693e-06
distance 2: J diagonalized = 1.35896e-06, J second-order sum = 1.35891e-06
INTEGRAL TESTS (dimensionless)
principal value at k = 0.7, R = 2.3: numeric 0.0615652, formula 0.0615652
largest relative error, Pauli-restricted integral = 1.1e-14
integral of x^2 F(x) over x > 0 = -1.0000000
first zero of F: x = 4.49341
MODEL METAL
kF = 1.20 1/angstrom
gamma/(2 pi) = 10.0 MHz/T
contact enhancement xi = 1000
electron density n = 5.8361e+28 1/m^3
Fermi energy = 5.4864 eV
N1 = 4.9795e+46 1/(J m^3)
Pauli susceptibility (SI volume) = 1.0789e-05
Knight shift K = 0.7192 percent
K from band filling at 10 T = 0.7192 percent
contact constant C = 1.0308e-52 J m^3
prefactor of F, divided by h = 4.3921e+05 Hz
COUPLING AT THE CHOSEN DISTANCE
R = 3.0 angstrom, x = 7.200
x cos x = 4.38013, sin x = 0.79367
F(x) = 1.33455e-03
J/h = 586.16 Hz
J = 3.8839e-31 J
direct dipolar constant / h = 245.41 Hz
ratio J / dipolar constant = 2.388
first sign change at R = 1.8723 angstrom
DISTANCE TABLE: R (angstrom), x, J/h closed (Hz), J/h Fourier (Hz)
1    2.40    -32370.390    -32370.390
2    4.80      1171.721      1171.721
3    7.20       586.156       586.156
4    9.60      -479.820      -479.820
5   12.00       225.852       225.852
6   14.40       -48.081       -48.081
TEMPERATURE 300 K: J(T)/J(0)
R = 3 angstrom: 0.99942
R = 30 angstrom: 0.95437, z = 0.5329, z/sinh z = 0.95419
OK
```
